# Intrinsic Stacking-Fault Energy from fcc, hcp and dhcp Crystal Energies: test program

```python
"""Intrinsic stacking-fault energy from the axial Ising model.

Result under test, for energies per layer cell of area A:
    A*gamma = E(hcp) + 2 E(dhcp) - 3 E(fcc),
with first-order limit 2 [E(hcp) - E(fcc)].
A spin S = +1 marks a stacking step A->B->C->A, S = -1 the reverse step.
J_n multiplies -S_i S_(i+n); K multiplies -S_i S_(i+1) S_(i+2) S_(i+3).
Delta_n is the energy of two layers n apart at equal lateral positions
minus their energy at unequal positions. The geometry is rigid and ideal.
The atomic test uses phi(r) = C exp(-kappa r) cos(q r) / r.
"""
import itertools
import numpy as np
from scipy.constants import physical_constants


def steps_from_letters(letters, cyclic=True):
    positions = np.array(["ABC".index(letter) for letter in letters])
    if cyclic:
        change = (np.roll(positions, -1) - positions) % 3
    else:
        change = np.diff(positions) % 3
    assert np.all(change != 0), "two like layers touch"
    return np.where(change == 1, 1, -1)


FCC = steps_from_letters("ABC")
HCP = steps_from_letters("AB")
DHCP = steps_from_letters("ABAC")

# Make the fault by deleting one layer from a periodic fcc stack.
perfect = "ABC" * 17
FAULT = steps_from_letters(perfect[:24] + perfect[25:])
assert len(FAULT) == 50 and np.sum(FAULT == -1) == 1

# Make it again by a rigid shift of the upper half.
sheared = perfect[:24] + "".join(
    "ABC"[("ABC".index(letter) + 1) % 3] for letter in perfect[24:])
assert np.sum(steps_from_letters(sheared, cyclic=False) == -1) == 1


def fault_and_estimates(total_energy):
    """Direct fault excess, full formula and first-order limit."""
    e_fcc = total_energy(FCC) / len(FCC)
    e_hcp = total_energy(HCP) / len(HCP)
    e_dhcp = total_energy(DHCP) / len(DHCP)
    direct = total_energy(FAULT) - len(FAULT) * e_fcc
    formula = e_hcp + 2 * e_dhcp - 3 * e_fcc
    first_order = 2 * (e_hcp - e_fcc)
    return np.array([direct, formula, first_order])


# Unit pair couplings, including ranges at which the formula must fail.
for distance in range(1, 9):
    def pair_energy(spins, n=distance):
        return -float(np.sum(spins * np.roll(spins, -n)))
    direct, formula, first_order = fault_and_estimates(pair_energy)
    assert abs(direct - 4) < 1e-12
    assert abs(direct - formula - (4 if distance % 4 == 0 else 0)) < 1e-12
    assert abs(first_order - (4 if distance % 2 else 0)) < 1e-12


# Arbitrary many-body energies, even under reversal of all spins.
def window_energy(spins, width, table):
    index = np.zeros(len(spins), dtype=int)
    for offset in range(width):
        index = 2 * index + (np.roll(spins, -offset) == 1)
    return float(np.sum(table[index]))


rng = np.random.default_rng(7)
for width in (3, 4):
    configurations = np.array(list(itertools.product((-1, 1), repeat=width)))
    for trial in range(10):
        table = rng.normal(size=2**width)
        table = table + table[::-1]
        direct, formula, first_order = fault_and_estimates(
            lambda spins: window_energy(spins, width, table))
        missed = 0.0
        if width == 4:
            four_spin_K = -np.mean(table * np.prod(configurations, axis=1))
            missed = 8 * four_spin_K
        assert abs(direct - formula - missed) < 1e-10

# Polynomial form of the condition that two layers have equal positions.
for n in (2, 3, 4):
    for spins in itertools.product((-1, 1), repeat=n):
        pairs = sum(a * b for a, b in itertools.combinations(spins, 2))
        polynomial = {2: (1 - pairs) / 2, 3: (1 + pairs) / 4,
                      4: (3 - pairs + 3 * np.prod(spins)) / 8}[n]
        assert abs(polynomial - (sum(spins) % 3 == 0)) < 1e-12

# Atomic model, in Hartree atomic units.
d = 5.0
C = 0.01
kappa = 0.2
q = 1.5
spacing = d * np.sqrt(2 / 3)
area = np.sqrt(3) / 2 * d**2
MAX_REACH = 16

a1 = d * np.array([1.0, 0.0])
a2 = d * np.array([0.5, np.sqrt(3) / 2])
grid = np.arange(-40, 41)
m1, m2 = np.meshgrid(grid, grid, indexing="ij")
lattice = m1[..., None] * a1 + m2[..., None] * a2
layer_pair = np.zeros((MAX_REACH + 1, 3))
for n in range(1, MAX_REACH + 1):
    for shift in range(3):
        lateral = lattice + shift * (a1 + a2) / 3
        # Reduce shift 2 to the centred equivalent of minus shift 1.
        if shift == 2:
            lateral = lateral - a1 - a2
        r = np.sqrt(np.sum(lateral**2, axis=-1) + (n * spacing)**2)
        layer_pair[n, shift] = np.sum(C * np.exp(-kappa*r) * np.cos(q*r) / r)
assert np.max(np.abs(layer_pair[:, 1] - layer_pair[:, 2])) < 1e-12
delta = layer_pair[:, 0] - layer_pair[:, 1]


def atomic_energy(spins, reach=MAX_REACH):
    """Interlayer energy of one period; equal in-plane energies omitted."""
    displacement = np.zeros(len(spins), dtype=int)
    energy = 0.0
    for n in range(1, reach + 1):
        displacement = displacement + np.roll(spins, -(n - 1))
        energy += np.sum(layer_pair[n, displacement % 3])
    return float(energy)


results = {}
for reach in (2, 3, 4, 5, MAX_REACH):
    results[reach] = fault_and_estimates(
        lambda spins: atomic_energy(spins, reach))
assert np.ptp(results[2]) < 1e-11
assert abs(results[3][0] - results[3][1]) < 1e-11
assert abs(results[4][0] - results[4][1] + 3 * delta[4]) < 1e-11
assert abs(results[5][0] - results[5][1]
           + 3 * delta[4] - 5 * delta[5]) < 1e-11
assert abs(results[5][0] - (2*delta[2] - 3*delta[3] + 5*delta[5])) < 1e-11

e_fcc = atomic_energy(FCC) / len(FCC)
hcp_gap = atomic_energy(HCP) / len(HCP) - e_fcc
dhcp_gap = atomic_energy(DHCP) / len(DHCP) - e_fcc
J1_plus_J3 = hcp_gap / 2
J2 = (2 * dhcp_gap - hcp_gap) / 4
direct, formula, first_order = results[MAX_REACH]
assert abs(formula - first_order - 4 * J2) < 1e-11

# fcc must be lowest among all repeated step patterns of period up to 10.
lowest_other = np.inf
number_searched = 0
for period in range(1, 11):
    for pattern in itertools.product((-1, 1), repeat=period):
        gap = atomic_energy(np.array(pattern)) / period - e_fcc
        number_searched += 1
        assert gap > -1e-11
        if abs(sum(pattern)) != period:
            lowest_other = min(lowest_other, gap)
assert lowest_other > 1e-8

hartree = physical_constants["Hartree energy"][0]
bohr = physical_constants["Bohr radius"][0]
to_mJ_m2 = 1000 * hartree / bohr**2

print("MODEL INPUT")
print(f"nearest-neighbour distance d = {d:.1f} bohr")
print(f"pair strength C = {C:.3f} hartree bohr")
print(f"damping kappa = {kappa:.2f} 1/bohr")
print(f"wave number q = {q:.2f} 1/bohr")
print(f"layer spacing = {spacing:.5f} bohr")
print(f"area per layer cell = {area:.5f} bohr^2")
print(f"layers in faulted periodic cell = {len(FAULT)}")
print("LAYER INTERACTIONS: equal minus unequal positions")
for n in range(2, 7):
    print(f"Delta_{n} = {1e6 * delta[n]:.4f} microhartree")
print("CRYSTAL ENERGIES per atom, full reach")
print(f"E(hcp)-E(fcc) = {1e6 * hcp_gap:.4f} microhartree")
print(f"E(dhcp)-E(fcc) = {1e6 * dhcp_gap:.4f} microhartree")
print(f"fitted J1+J3 = {1e6 * J1_plus_J3:.4f} microhartree")
print(f"fitted J2 = {1e6 * J2:.4f} microhartree")
print(f"step patterns searched = {number_searched}")
print(f"lowest non-fcc gap found = {1e6 * lowest_other:.4f} microhartree")
print("FAULT ENERGY per layer cell, microhartree")
print("reach in layers: direct, full formula, first order")
for reach, values in results.items():
    x, y, z = 1e6 * values
    print(f"{reach:2d}: {x:.4f}, {y:.4f}, {z:.4f}")
print("FAULT ENERGY per area, full reach")
for label, value in (("direct", direct), ("full formula", formula),
                     ("first order", first_order)):
    print(f"{label} = {1e6 * value / area:.4f} microhartree/bohr^2")
    print(f"{label} = {to_mJ_m2 * value / area:.3f} mJ/m^2")
print(f"full-formula error = {100 * (formula / direct - 1):.3f} percent")
print(f"first-order error = {100 * (first_order / direct - 1):.3f} percent")
print(f"direct minus formula = {1e6 * (direct - formula):.4f} microhartree")
print(f"-3 Delta_4 = {-3e6 * delta[4]:.4f} microhartree")
print(f"5 Delta_5 = {5e6 * delta[5]:.4f} microhartree")
print("every check passed")
```

Output:

```
MODEL INPUT
nearest-neighbour distance d = 5.0 bohr
pair strength C = 0.010 hartree bohr
damping kappa = 0.20 1/bohr
wave number q = 1.50 1/bohr
layer spacing = 4.08248 bohr
area per layer cell = 21.65064 bohr^2
layers in faulted periodic cell = 50
LAYER INTERACTIONS: equal minus unequal positions
Delta_2 = 476.7593 microhartree
Delta_3 = -23.3001 microhartree
Delta_4 = -3.3195 microhartree
Delta_5 = 1.0374 microhartree
Delta_6 = -0.1487 microhartree
CRYSTAL ENERGIES per atom, full reach
E(hcp)-E(fcc) = 496.7402 microhartree
E(dhcp)-E(fcc) = 258.4349 microhartree
fitted J1+J3 = 248.3701 microhartree
fitted J2 = 5.0324 microhartree
step patterns searched = 2046
lowest non-fcc gap found = 102.9500 microhartree
FAULT ENERGY per layer cell, microhartree
reach in layers: direct, full formula, first order
 2: 953.5186, 953.5186, 953.5186
 3: 1023.4187, 1023.4187, 1000.1187
 4: 1023.4187, 1013.4603, 993.4797
 5: 1028.6056, 1013.4603, 993.4797
16: 1029.5005, 1013.6100, 993.4804
FAULT ENERGY per area, full reach
direct = 47.5506 microhartree/bohr^2
direct = 74.031 mJ/m^2
full formula = 46.8166 microhartree/bohr^2
full formula = 72.889 mJ/m^2
first order = 45.8869 microhartree/bohr^2
first order = 71.441 mJ/m^2
full-formula error = -1.544 percent
first-order error = -3.499 percent
direct minus formula = 15.8905 microhartree
-3 Delta_4 = 9.9585 microhartree
5 Delta_5 = 5.1869 microhartree
every check passed
```
